# Piezoelectric polarisation of a coherent c-plane wurtzite layer at zero field, part 2

A uniform wurtzite layer is grown coherently on a thick substrate, with its hexagonal axis along the growth normal $z$. The direction $+z$ runs from metal to nitrogen along the axial bond and towards the free surface. Strain is measured from the relaxed layer. The in-plane strain is $S_{xx}=S_{yy}=s$, positive in tension, and the normal strain is $S_{zz}$. The free surface makes the normal stress $\sigma_{zz}$ vanish. At zero electric field, the piezoelectric polarisation is

$$\boxed{P_{\rm pz}=2s\left(e_{31}-e_{33}\frac{C_{13}}{C_{33}}\right)} \tag{3}$$

This is the charge that flows between short-circuited faces, per unit area of the relaxed layer. It excludes the spontaneous polarisation $P_{\rm sp}$, present before straining. The piezoelectric constants $e_{31},e_{33}$ and the stiffnesses $C_{11},C_{12},C_{13},C_{33}$ and $C_{44}$ (shear) are relaxed-ion values, the stiffnesses at constant field. The in-plane stress is

$$\sigma_{xx}=C_{11}s+C_{12}s+C_{13}S_{zz}=Ms,\qquad
M=C_{11}+C_{12}-\frac{2C_{13}^2}{C_{33}}, \tag{8}$$

and the stored energy density is $Ms^2$.

The example is a 20 nm barrier of Al$_{0.25}$Ga$_{0.75}$N on relaxed GaN, with $e_{31}=-0.50$ C/m², $e_{33}=1.00$ C/m², $C_{13}=105$ GPa and $C_{33}=395$ GPa. It has $s=0.006073$ and $P_{\rm pz}=-0.930$ µC/cm²; 1 C/m² is 100 µC/cm².

A spring model of the crystal, with lengths in relaxed bond lengths, serves as a test. It has charge $+1$ on each metal atom and $-1$ on each nitrogen atom. The cell has in-plane lattice constant $a$, height $c$ and axial bond length $uc$. Before straining, $u_0=\tfrac38$ and the basal area is $A_0=4/\sqrt3=2.3094$. The model gives $P_{\rm pz}/s=-0.3617$, or $-0.220$ if the stiffnesses are wrongly taken at fixed $u$ (clamped ions).

In what follows, $q_i$ and $z_i$ are the charges and their heights, and $e$ without indices is the elementary charge.

### Proposition 1: dipole density contains an extra term

*If polarisation is defined as dipole moment per current volume, its first-order change is*

$$\Delta P_{\rm dens}=P_{\rm pz}-2sP_{\rm sp}. \tag{10}$$

**Proof.** Consider a column of material with height $h$ and basal area $A$. Its dipole density is

$$\frac{\sum_i q_i z_i}{Ah}=\frac{1}{A}\sum_i q_i\frac{z_i}{h}.$$

The sum on the right contains fractional heights. Divided by the original area $A_0$, it equals $P_{\rm sp}$ before straining, and its change is the short-circuit charge $P_{\rm pz}$. Since $A=A_0(1+s)^2$,

$$P_{\rm dens}=\frac{P_{\rm sp}+P_{\rm pz}}{(1+s)^2}.$$

Use $(1+s)^{-2}=1-2s+\ldots$ and drop the product $sP_{\rm pz}$, which is of second order. Subtracting $P_{\rm sp}$ gives (10). $\square$

The spring model illustrates the size this term can have. With the metal atoms at heights 0 and $c/2$ and each nitrogen atom at $uc$ above its metal atom, the starting dipole density is $-2u_0/A_0=-0.3248$. The predicted slope is $-0.3617+2(0.3248)=0.288$. In a test, direct summation over the atomic positions gave 0.287811, as did (10). With this choice of cell the extra term even reverses the sign. If one nitrogen atom is counted one cell lower, the starting value is $+0.108$ and the slope $-0.578$, with no reversal.

So large a starting value depends on how the cell is chosen: moving one charge by a whole cell changes it. The charge at an interface does not have this freedom. Let $Q_{\rm sub}$ and $Q_{\rm layer}$ be the polarisation charges per basal cell on the two sides, described in the same way. Coherence gives both cells the same area $A$, and the bound interface charge density is

$$\frac{Q_{\rm sub}-Q_{\rm layer}}{A}
=\frac{(Q_{\rm sub}-Q_{\rm ref})-(Q_{\rm layer}-Q_{\rm ref})}{A}.$$

A reference charge common to both sides cancels. The unstrained zincblende structure, with its fixed fractional atomic positions, supplies such a reference. The spontaneous polarisations used below are measured from it, and it is these smaller values that enter the dilution term for the barrier.

### Proposition 2: the effect of a nonzero field

*Let the field along $z$ be $E$, with the strain $s$ fixed and the surface free. To first order in strain and field, the electric displacement, counted as free charge per original area, is*

$$D=P_{\rm sp}+P_{\rm pz}+\left(\varepsilon+\frac{e_{33}^2}{C_{33}}\right)E, \tag{11}$$

*where $\varepsilon$ is the permittivity at constant strain.*

**Proof.** Let $D$ be the charge per original area on the plates of a capacitor filled by the layer, and $E$ the voltage per original thickness. If $U$ is the energy per original volume, then $dU=\sigma_{zz}\,dS_{zz}+E\,dD$ at fixed $s$. The electric enthalpy $H=U-ED$ obeys

$$dH=\sigma_{zz}\,dS_{zz}-D\,dE .$$

To second order in small strain and field, and apart from a constant at fixed $s$,

$$H=\tfrac12C_{33}S_{zz}^2+2C_{13}sS_{zz}
-E(P_{\rm sp}+2e_{31}s+e_{33}S_{zz})-\tfrac12\varepsilon E^2 .$$

Differentiation gives the stress and the displacement:

$$\sigma_{zz}=C_{33}S_{zz}+2C_{13}s-e_{33}E,$$

$$D=P_{\rm sp}+2e_{31}s+e_{33}S_{zz}+\varepsilon E .$$

The free surface requires $\sigma_{zz}=0$, hence

$$S_{zz}=-2\frac{C_{13}}{C_{33}}s+\frac{e_{33}}{C_{33}}E .$$

Putting this into $D$ and collecting the terms in $s$ gives $P_{\rm pz}$. The terms in $E$ give the bracket in (11). $\square$

The field thus changes the thickness, and this change produces further polarisation. At $E=0$ the extra term is absent, which is why the theorem states that condition. The bound term $P_{\rm pz}$ nevertheless keeps its zero-field value in (11); the response to the field is counted separately.

### Interface charge and field in the barrier

Take rough spontaneous polarisations of $-3.40$ µC/cm² for GaN and $-4.70$ µC/cm² for the barrier. Without the small dilution term, the bound charge at the lower interface is the polarisation below minus the polarisation above:

$$\sigma_{\rm b}=-3.40-(-4.70-0.930)=2.23\ \text{µC/cm}^2 .$$

This is $1.39\times10^{13}$ elementary charges per cm². The piezoelectric part supplies 0.93 of the 2.23 µC/cm²; the spontaneous difference supplies the remaining 1.30.

Suppose first that no free charge is present at the interface and that the field in the GaN is zero. Apart from the small dilution term, $D$ is then continuous and equals the polarisation of GaN. If the field outside is zero, the upper surface must carry a compensating charge of $+3.40$ µC/cm², counted from the same zincblende reference. Equation (11) gives

$$E=\frac{\sigma_{\rm b}}{\varepsilon+e_{33}^2/C_{33}} .$$

With relative permittivity 9.5, $\varepsilon=8.41\times10^{-11}$ F/m. The coupling adds $1/(395\times10^9)=0.25\times10^{-11}$ F/m, or 3.0 %. Therefore

$$E=\frac{0.0223}{8.66\times10^{-11}}=2.57\times10^8\ \text{V/m}=2.57\ \text{MV/cm}.$$

Over 20 nm the voltage is 5.15 V. This takes 9.5 as the value at constant strain. With the constants of the example the permittivity of a free crystal is about 6 % larger than the clamped one. If 9.5 were a free-crystal value, the bracket would lie about 3 % below it, and the figures would be 2.73 MV/cm and 5.46 V. The field is below a rough breakdown value of 4 MV/cm, but in equilibrium the voltage conflicts with the assumption of no free charge at the interface. The field points towards the surface, so the energy of an electron rises by 5.15 eV from the lower face to the upper one. With a rough band gap of 4 eV, the valence-band edge at the surface would lie about 1.2 eV above the conduction-band edge at the lower face. Moving electrons from the surface to the lower interface would then release energy. With these inputs the barrier with no free charge at its lower interface is therefore not in its state of lowest energy, and such a transfer reduces the field. The size of the margin is not robust: other common choices of constants, with a bowed spontaneous polarisation and a permittivity near 10.3, give roughly 3.7 to 4.6 V at 20 nm. The electrons actually settle in the GaN, whose conduction-band edge lies roughly 0.3 to 0.4 eV lower, so these voltages are to be compared with about 3.6 eV; at the low end the margin shrinks to about 0.1 eV. In real barriers the electrons usually come from surface states inside the gap, which empty at a lower voltage. The figure of 2.57 MV/cm describes the unscreened case. With the electron sheet present the field is several times smaller. Under the gate of a transistor biased to pinch-off, however, the electrons are removed and the barrier field returns to about this value. The 5.15 V then sets the threshold voltage: with a rough surface barrier of 1.2 eV and a conduction-band offset of 0.35 eV, it lies near $1.2-0.35-5.15=-4.3$ V.

### How far the neglected effects move the result

The percentages in this section are relative to $|P_{\rm pz}|=0.930$ µC/cm² unless another reference is named.

The largest change estimated in this section comes from the material data. An assumed uncertainty of 0.10 C/m² in $e_{31}$ changes the polarisation by $2s(0.10)$, or 0.12 µC/cm². This is 13 %, with all other inputs held fixed. A spread of 0.3 C/m² in $e_{33}$ would give 10 %. The interface charge also depends on the spontaneous difference: a bowing term $0.021\,x(1-x)$ C/m² in the alloy would move $\sigma_{\rm b}$ by 0.39 µC/cm², or 18 % of that charge.

The unscreened field changes the normal strain and adds $e_{33}^2E/C_{33}$, which is 7.0 % of $|P_{\rm pz}|$. The sign is positive, so this term opposes the strain-induced polarisation. It becomes smaller when electrons screen the field.

Dilution of the barrier's spontaneous polarisation adds

$$-2sP_{\rm sp}=-2(0.006073)(-4.70)=0.057\ \text{µC/cm}^2,$$

or 6.1 %. It too reduces the magnitude of the total change. It would lower $\sigma_{\rm b}$ by 0.057 µC/cm², or by 0.068 µC/cm² when the second-order product $2sP_{\rm pz}$ is kept, about 3 % of that interface charge.

The linear law leaves out a term in $s^2$. With a rough coefficient of magnitude 10 C/m², its size is $10s^2=3.7\times10^{-4}$ C/m², or 4.0 %. No sign is assigned to it here. Because this term grows as $s^2$ while (3) grows as $s$, its relative importance is proportional to the misfit. At fixed coefficients, doubling $s$ doubles the percentage.

Heating changes the misfit if layer and substrate expand differently. A rough difference of $0.35\times10^{-6}$ per kelvin and a rise of 200 K change $s$ by $7\times10^{-5}$, or 1.2 % of $s$. If the substrate expands more, the tension increases. This estimate leaves out the temperature dependence of the elastic and piezoelectric constants. It also assumes that GaN sets the in-plane expansion. On a thick foreign wafer the wafer sets it, and rough expansion coefficients give a change of $s$ of several per cent, negative on SiC or silicon and positive on sapphire.

Coherence itself must also survive. With rough values $C_{11}=390$ GPa and $C_{12}=143$ GPa, equation (8) gives

$$M=390+143-\frac{2(105)^2}{395}=477\ \text{GPa},$$

and an in-plane stress $Ms=2.90$ GPa. The energy stored per area of a layer of thickness $h$ is $Ms^2h=0.35$ J/m² at 20 nm.

A through-thickness crack relieves a strip whose width is of order $h$. Per unit length of crack it releases energy of order $Ms^2h^2$, while the new faces cost $Gh$, where $G$ is the energy of both faces per unit crack area. The comparison is therefore between $Ms^2h$ and $G$. For a rough $G=4$ J/m², the two are equal near 230 nm. The numerical factor matters: the release rate of a channel crack in an elastically matched isotropic film, $1.98\,(Ms)^2h/\bar E$ with $\bar E\approx C_{11}-C_{13}^2/C_{33}=362$ GPa, reaches $G$ near 90 nm; the hexagonal stiffnesses, with a rough $C_{44}$ of 105 to 125 GPa, lower this to 80 to 85 nm. This is an energy scale, not a predicted critical thickness: the width of the relieved strip is known in order of magnitude alone, and dislocations may relax the layer by another route. A rough energy balance for misfit dislocations is reached at about 3 to 9 nm for an in-plane Burgers vector of length $a$, and at about 17 to 37 nm for one of type $a+c$. On a plane with normal $\mathbf n$ that contains an in-plane Burgers vector $\mathbf b$, the equal biaxial stress gives a resolved shear proportional to $\mathbf b\cdot\mathbf n=0$, whether the plane is basal, prismatic or pyramidal. The first kind therefore cannot simply glide in, but at 20 nm the coherent layer may be only metastable.

### Comparison with a nitride transistor

An AlGaN/GaN high-electron-mobility transistor uses a barrier of this kind, and its electron sheet density is roughly $10^{13}$ cm$^{-2}$. The bound charge of $1.39\times10^{13}$ cm$^{-2}$ is of that order, but it is not itself a prediction of the electron density, which also depends on the surface potential and on the remaining field in the barrier. A real device can break the assumption of a relaxed GaN substrate, because the GaN may itself be a buffer layer grown on another material. As an illustration, a residual buffer strain of 0.1 % would change $s$ by about 0.1 percentage points, and hence $P_{\rm pz}$ in the barrier by about 17 %. The buffer would then have a piezoelectric polarisation of its own. If its constants are similar to those of the barrier, the two changes largely cancel in the interface charge. Partial relaxation of the barrier acts more directly: if a fraction $r$ of the misfit strain is lost uniformly, $P_{\rm pz}$ falls by the same fraction, because (3) is linear in $s$. The interface charge does not follow so simply. The cells on the two sides then differ in area, and the reference charge $Q_{\rm ref}$ no longer cancels. For these nitrides the zincblende reference along $+z$ is $-e/4$ per basal cell, or $+3e/4$ on the next branch. The first adds about $0.55r$ µC/cm² to $\sigma_{\rm b}$ and the second removes about $1.66r$, besides the $0.93r$ lost from $P_{\rm pz}$, so the net changes are about $-0.38r$ and $-2.6r$. The result then depends on the charge held by the misfit dislocations.

The numerical output below lists the inputs and the computed values at the precision used for the arithmetic.

## Calculated quantities

```
TESTS
Largest tensor-test error: 6.9e-18 (model units)
Atomistic slope, direct: -0.361708 (model units)
Atomistic slope, formula: -0.361708 (model units)
Same with clamped-ion C: -0.219656 (model units)
Dipole-density slope, direct: 0.287811 (model units)
Dipole-density slope, formula: 0.287811 (model units)
INPUTS (rough typical values)
Al fraction: 0.25
Barrier thickness: 20 nm
a of GaN: 0.3189 nm
a of AlN: 0.3112 nm
e31: -0.50 C/m2
e33: 1.00 C/m2
C11, C12, C13, C33: 390, 143, 105, 395 GPa
Relative permittivity: 9.5
Spontaneous P, GaN: -3.40 uC/cm2
Spontaneous P, barrier: -4.70 uC/cm2
RESULTS
a of relaxed barrier: 0.316975 nm
In-plane strain s: 0.6073 %
C13/C33: 0.2658
Normal strain: -0.3229 %
Bracket e31-e33*C13/C33: -0.7658 C/m2
In-plane part 2*s*e31: -0.6073 uC/cm2
Normal part e33*Szz: -0.3229 uC/cm2
P_pz: -0.9302 uC/cm2
P_pz converted: -0.009302 C/m2
|P_pz|/e: 5.806e+12 cm^-2
Interface bound charge: 2.230 uC/cm2
Interface charge/e: 1.392e+13 cm^-2
Unscreened barrier field: 2.57 MV/cm
Unscreened barrier voltage: 5.15 V
Rough breakdown field: 4 MV/cm
Rough barrier band gap: 4 eV
NEGLECTED EFFECTS (percent of |P_pz| unless stated)
Assumed e31 uncertainty: 0.10 C/m2
Effect of e31 uncertainty: 13.1 %
Rough quadratic coefficient: 10 C/m2
Quadratic piezoelectricity: 4.0 %
Area dilution of spontaneous P: 6.1 %
Strain from unscreened field: 7.0 %
Permittivity rise by coupling: 3.0 %
Rough expansion difference: 0.35 1e-6/K
Heating above room temperature: 200 K
Thermal change of s, relative: 1.2 %
In-plane stress: 2.90 GPa
Stored elastic energy: 0.352 J/m2
Rough cost of crack faces: 4 J/m2
Thickness at equal energies: 227 nm
```
